# Band offsets of strained Si/Ge and InAs/GaAs from model-solid theory: a program that tests the result

```python
"""Model-solid band offsets of coherent (001) layers, tested independently.

Result under test, for a layer (lattice constant a) on a substrate (a_s):
  E_v = E_av + a_v*(2e+p) + max(v1, v2)
  e = a_s/a - 1 (in-plane strain), p = -2*C12/C11*e (strain along z)
  D = 2*b*(p-e) (shear energy), so = spin-orbit splitting
  v2 = so/3 - D/2                                  (|Jz| = 3/2)
  v1 = -so/6 + D/4 + sqrt(so^2 + so*D + 9D^2/4)/2  (|Jz| = 1/2)
E_av: mean valence level; a_v, a_c: hydrostatic potentials of the valence
mean and the Gamma conduction edge; b: shear potential (negative).
Energies in eV, lengths in nm, elastic constants in GPa.
Material parameters are rounded literature-type inputs, not results.
"""
from itertools import product
import numpy as np
from scipy.constants import e as elementary_charge
from scipy.optimize import minimize_scalar

materials = {
    "Si": dict(a=0.543, C11=166.0, C12=64.0, Eav=-7.03, so=0.04,
               av=2.5, b=-2.4),
    "Ge": dict(a=0.565, C11=129.0, C12=48.0, Eav=-6.35, so=0.30,
               av=1.2, b=-2.6),
    "GaAs": dict(a=0.565, C11=119.0, C12=54.0, Eav=-6.92, so=0.34,
                 av=1.2, b=-1.9, gap=1.52, ac=-7.2),
    "InAs": dict(a=0.606, C11=83.0, C12=45.0, Eav=-6.67, so=0.38,
                 av=1.0, b=-1.6, gap=0.42, ac=-5.1),
}


# ---------- derived formulas ----------
def layer_strain(m, a_s):
    e = a_s / m["a"] - 1
    return e, -2 * m["C12"] / m["C11"] * e


def splittings(so, D):
    root = np.sqrt(so**2 + so * D + 2.25 * D**2)
    return -so / 6 + D / 4 + root / 2, so / 3 - D / 2


def valence_edge(m, a_s):
    e, p = layer_strain(m, a_s)
    D = 2 * m["b"] * (p - e)
    return m["Eav"] + m["av"] * (2 * e + p) + max(splittings(m["so"], D))


def conduction_edge(m, a_s):
    e, p = layer_strain(m, a_s)
    return m["Eav"] + m["so"] / 3 + m["gap"] + m["ac"] * (2 * e + p)


# ---------- independent road: energy minimum and 6x6 matrix ----------
r = 1 / np.sqrt(2)
Lx = r * np.array([[0, 1, 0], [1, 0, 1], [0, 1, 0]], complex)
Ly = r * np.array([[0, -1j, 0], [1j, 0, -1j], [0, 1j, 0]])
Lz = np.diag([1, 0, -1]).astype(complex)
Sx = np.array([[0, 1], [1, 0]], complex) / 2
Sy = np.array([[0, -1j], [1j, 0]]) / 2
Sz = np.diag([0.5, -0.5]).astype(complex)
L = [np.kron(x, np.eye(2)) for x in (Lx, Ly, Lz)]
S = [np.kron(np.eye(3), x) for x in (Sx, Sy, Sz)]
Jz2 = (L[2] + S[2]) @ (L[2] + S[2])


def relaxed_strain(m, a_s):
    e = a_s / m["a"] - 1

    def energy(p):
        strain = np.array([e, e, p])
        stiffness = np.full((3, 3), m["C12"])
        np.fill_diagonal(stiffness, m["C11"])
        return strain @ stiffness @ strain / 2

    return e, minimize_scalar(energy, bracket=(-0.1, 0.1)).x


def diagonalize(so, b, e, p):
    H = 2 * so / 3 * sum(l @ s for l, s in zip(L, S))
    for l, strain in zip(L, (e, e, p)):
        H = H - 3 * b * (l @ l - 2 / 3 * np.eye(6)) * strain
    energy, vec = np.linalg.eigh(H)
    top = vec[:, -2:]
    return energy, np.trace(top.conj().T @ Jz2 @ top).real / 2


def numerical_edge(m, a_s):
    e, p = relaxed_strain(m, a_s)
    levels, _ = diagonalize(m["so"], m["b"], e, p)
    return m["Eav"] + m["av"] * (2 * e + p) + levels[-1]


# Splittings and order of the top state over a broad range of strain
for so, D in product([0.04, 0.2, 0.4], [-0.7, -0.2, -0.01, 0.01, 0.2, 0.7]):
    b = -2.0
    shear = D / (2 * b)
    levels, jz2 = diagonalize(so, b, -shear / 3, 2 * shear / 3)
    v1, v2 = splittings(so, D)
    v3 = -so / 3 + D / 2 - v1
    expected = np.sort([v1, v1, v2, v2, v3, v3])
    assert np.allclose(levels, expected, atol=1e-12)
    assert abs(jz2 - (0.25 if D > 0 else 2.25)) < 1e-9

# Weak- and strong-shear expansions against the matrix
for so, D, estimate in [
        (0.3, 0.003, 0.3 / 3 + 0.003 / 2 + 0.003**2 / (2 * 0.3)),
        (0.01, 0.5, 0.5 + 4 * 0.01**2 / (27 * 0.5))]:
    levels, _ = diagonalize(so, -1.0, D / 2, 0.0)
    assert abs(levels[-1] - estimate) < 1e-6  # next order is below 1e-6 eV

print("Inputs: a nm; C11,C12 GPa; Eav,so,av,b eV")
for name, m in materials.items():
    print(name, *[m[k] for k in ("a", "C11", "C12", "Eav", "so", "av", "b")])
for name in ("GaAs", "InAs"):
    m = materials[name]
    print(f"{name}: gap {m['gap']:.2f} eV, a_c {m['ac']:.1f} eV")

offsets = {}
for A, B, layer, sub in [("Si", "Ge", "Ge", "Si"), ("Si", "Ge", "Si", "Ge"),
                         ("GaAs", "InAs", "InAs", "GaAs"),
                         ("GaAs", "InAs", "GaAs", "InAs")]:
    m, s = materials[layer], materials[sub]
    a_s = s["a"]
    sign = 1 if layer == B else -1
    e, p = layer_strain(m, a_s)
    trace = 2 * e + p
    D = 2 * m["b"] * (p - e)
    v1, v2 = splittings(m["so"], D)
    Ev, Ev_sub = valence_edge(m, a_s), valence_edge(s, a_s)
    dEv = sign * (Ev - Ev_sub)
    offsets[layer] = dEv

    # Strain, full offset, and second-order error of the linear volume change
    assert abs(relaxed_strain(m, a_s)[1] - p) < 1e-6
    direct = sign * (numerical_edge(m, a_s) - numerical_edge(s, a_s))
    assert abs(direct - dEv) < 1e-5
    err = [(1 + t * e)**2 * (1 + t * p) - 1 - t * trace for t in (0.01, 0.005)]
    assert abs(err[0] / err[1] - 4) < 0.05
    jz2 = diagonalize(m["so"], m["b"], e, p)[1]
    volume = (1 + e)**2 * (1 + p) - 1

    trials = []
    for dE, da, fb in product([-0.1, 0.1], [-0.5, 0.5], [0.9, 1.1]):
        changed = dict(m, Eav=m["Eav"] + dE, av=m["av"] + da, b=m["b"] * fb)
        trials.append(sign * (valence_edge(changed, a_s) - Ev_sub))
    low, high = min(trials), max(trials)

    print(f"--- {layer} on {sub}; offsets are {B} minus {A}")
    print(f"strain e {100*e:.2f} %, p {100*p:.2f} %, trace {100*trace:.2f} %")
    print(f"hydrostatic shift {m['av']*trace:.3f} eV, D {D:.3f} eV")
    print(f"v1 {v1:.3f} eV, v2 {v2:.3f} eV, top Jz^2 {jz2:.2f} (hbar^2)")
    print(f"linear estimate of v1 {m['so']/3 + D/2:.3f} eV")
    print(f"E_v layer {Ev:.3f} eV, E_v substrate {Ev_sub:.3f} eV")
    parts = (materials[B]["Eav"] - materials[A]["Eav"],
             sign * m["av"] * trace, sign * (max(v1, v2) - s["so"] / 3))
    assert abs(sum(parts) - direct) < 1e-5
    print("parts Eav, hydro, splitting: %.3f, %.3f, %.3f eV" % parts)
    print(f"VALENCE OFFSET {dEv:.3f} eV = {dEv*elementary_charge:.2e} J")
    print(f"offset under varied inputs: {low:.3f} to {high:.3f} eV")
    print(f"finite-volume change of E_av {1000*m['av']*(volume-trace):.1f} meV")

    if "gap" in m:
        Ec, Ec_sub = conduction_edge(m, a_s), conduction_edge(s, a_s)
        dEc = sign * (Ec - Ec_sub)
        interface_gap = min(Ec, Ec_sub) - max(Ev, Ev_sub)
        print(f"Gamma E_c layer {Ec:.3f} eV, substrate {Ec_sub:.3f} eV")
        print(f"CONDUCTION OFFSET {dEc:.3f} eV; layer gap {Ec-Ev:.3f} eV")
        print(f"lowest E_c minus highest E_v {interface_gap:.3f} eV")
        print(f"finite-volume change of E_c "
              f"{1000*m['ac']*(volume-trace):.1f} meV")
        if layer == "GaAs":
            # Electrons stay in the unstrained InAs, holes in strained GaAs
            assert dEc < 0 and high < 0
            print(f"interface gap under varied inputs: "
                  f"{s['gap']+low:.3f} to {s['gap']+high:.3f} eV")

# Holes lie in Ge on both substrates, but change sides for InAs/GaAs
assert offsets["Ge"] > offsets["Si"] > 0
assert offsets["InAs"] > 0 > offsets["GaAs"]
print("PASS")
```

Output:

```
Inputs: a nm; C11,C12 GPa; Eav,so,av,b eV
Si 0.543 166.0 64.0 -7.03 0.04 2.5 -2.4
Ge 0.565 129.0 48.0 -6.35 0.3 1.2 -2.6
GaAs 0.565 119.0 54.0 -6.92 0.34 1.2 -1.9
InAs 0.606 83.0 45.0 -6.67 0.38 1.0 -1.6
GaAs: gap 1.52 eV, a_c -7.2 eV
InAs: gap 0.42 eV, a_c -5.1 eV
--- Ge on Si; offsets are Ge minus Si
strain e -3.89 %, p 2.90 %, trace -4.89 %
hydrostatic shift -0.059 eV, D -0.353 eV
v1 0.119 eV, v2 0.277 eV, top Jz^2 2.25 (hbar^2)
linear estimate of v1 -0.077 eV
E_v layer -6.132 eV, E_v substrate -7.017 eV
parts Eav, hydro, splitting: 0.680, -0.059, 0.263 eV
VALENCE OFFSET 0.885 eV = 1.42e-19 J
offset under varied inputs: 0.742 to 1.027 eV
finite-volume change of E_av -0.8 meV
--- Si on Ge; offsets are Ge minus Si
strain e 4.05 %, p -3.12 %, trace 4.98 %
hydrostatic shift 0.124 eV, D 0.344 eV
v1 0.345 eV, v2 -0.159 eV, top Jz^2 0.25 (hbar^2)
linear estimate of v1 0.186 eV
E_v layer -6.560 eV, E_v substrate -6.250 eV
parts Eav, hydro, splitting: 0.680, -0.124, -0.245 eV
VALENCE OFFSET 0.310 eV = 4.97e-20 J
offset under varied inputs: 0.151 to 0.470 eV
finite-volume change of E_av -2.4 meV
--- InAs on GaAs; offsets are InAs minus GaAs
strain e -6.77 %, p 7.34 %, trace -6.20 %
hydrostatic shift -0.062 eV, D -0.451 eV
v1 0.152 eV, v2 0.352 eV, top Jz^2 2.25 (hbar^2)
linear estimate of v1 -0.099 eV
E_v layer -6.380 eV, E_v substrate -6.807 eV
parts Eav, hydro, splitting: 0.250, -0.062, 0.239 eV
VALENCE OFFSET 0.427 eV = 6.84e-20 J
offset under varied inputs: 0.273 to 0.581 eV
finite-volume change of E_av -5.0 meV
Gamma E_c layer -5.807 eV, substrate -5.287 eV
CONDUCTION OFFSET -0.521 eV; layer gap 0.572 eV
lowest E_c minus highest E_v 0.572 eV
finite-volume change of E_c 25.6 meV
--- GaAs on InAs; offsets are InAs minus GaAs
strain e 7.26 %, p -6.59 %, trace 7.93 %
hydrostatic shift 0.095 eV, D 0.526 eV
v1 0.554 eV, v2 -0.150 eV, top Jz^2 0.25 (hbar^2)
linear estimate of v1 0.376 eV
E_v layer -6.271 eV, E_v substrate -6.543 eV
parts Eav, hydro, splitting: 0.250, -0.095, -0.427 eV
VALENCE OFFSET -0.272 eV = -4.36e-20 J
offset under varied inputs: -0.462 to -0.082 eV
finite-volume change of E_av -5.6 meV
Gamma E_c layer -5.857 eV, substrate -6.123 eV
CONDUCTION OFFSET -0.266 eV; layer gap 0.414 eV
lowest E_c minus highest E_v 0.148 eV
finite-volume change of E_c 33.4 meV
interface gap under varied inputs: -0.042 to 0.338 eV
PASS
```
